# How phosphorus dopes amorphous silicon despite the 8-N bonding rule: verification in Python

```python
"""Doping of hydrogenated amorphous silicon despite the 8-N bonding rule.

Result under test: with x = [P4+], D- = negatively charged dangling bonds,
n = electrons in the conduction tail and band, structural equilibrium gives
    x^2 = (K_D + K_n) (N_P - x),   [D-]/n = K_D/K_n,
    K_D = N_Si exp(-(U_P + U_D - E_P + E_minus)/kT),
    K_n = N_c  exp(-(U_P - E_P)/kT).
U_P, U_D: costs of neutral fourfold P and of a neutral dangling bond.
E_P, E_minus, E_plus: donor, (0/-) and (+/0) defect levels.
Energies are in eV from the conduction mobility edge; densities in cm^-3.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import trapezoid, quad
from scipy.optimize import brentq
from scipy.special import expit, gammaln
from pyscf import gto, scf

KB = const.k / const.e
HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]

# Rough parameters in the regime of device-grade a-Si:H
GAP = 1.75
E_P, E_MINUS, E_PLUS = -0.10, -0.55, -0.80
U_P, U_D = 0.45, 0.65
N_SI, G0 = 5e22, 2e21
TAIL_C, TAIL_V = 0.025, 0.045
T_FREEZE, T_ROOM = 450.0, 300.0
N_P = 1e20
MOBILITY = 10.0
EPS_R = 11.7

# Energy grids; the band edges are grid points
e_c = np.linspace(-1.75, 1.0, 11001)
dos_c = G0 * np.exp(np.minimum(e_c, 0.0) / TAIL_C)
height_v = np.linspace(-1.0, 1.75, 11001)
dos_v = G0 * np.exp(-np.maximum(height_v, 0.0) / TAIL_V)
e_band = np.linspace(0.0, 1.0, 4001)


def carriers(ef, kT):
    n = trapezoid(dos_c * expit((ef - e_c) / kT), e_c)
    p = trapezoid(dos_v * expit((height_v - GAP - ef) / kT), height_v)
    return n, p


def defect_weights(ef, kT, cost):
    """Statistical weights of D+, D0, D- relative to a fourfold Si."""
    return np.array([np.exp(-(cost + ef - E_PLUS) / kT),
                     2 * np.exp(-cost / kT),
                     np.exp(-(cost + E_MINUS - ef) / kT)])


def equilibrium(n_p, temperature, cost_d=U_D):
    """Full neutrality with structure and electrons both in equilibrium."""
    kT = KB * temperature

    def populations(ef):
        wd = defect_weights(ef, kT, cost_d)
        d = N_SI * wd / (1 + wd.sum())
        wp = np.array([np.exp(-(U_P - E_P + ef) / kT),
                       2 * np.exp(-U_P / kT)])
        donors = n_p * wp / (1 + wp.sum())
        n, p = carriers(ef, kT)
        return donors, d, n, p

    def charge(ef):
        donors, d, n, p = populations(ef)
        return donors[0] + d[0] + p - d[2] - n

    ef = brentq(charge, -1.7, 0.0, xtol=1e-13)
    return (ef,) + populations(ef)


def frozen(donor_total, defect_total, temperature):
    """Only electrons move; the numbers of P4 and D are fixed."""
    kT = KB * temperature

    def parts(ef):
        plus = donor_total / (1 + 2 * np.exp((ef - E_P) / kT))
        w = defect_weights(ef, kT, 0.0)
        d = defect_total * w / w.sum()
        n, p = carriers(ef, kT)
        return plus, d, n, p

    def charge(ef):
        plus, d, n, p = parts(ef)
        return plus + d[0] + p - d[2] - n

    ef = brentq(charge, -1.7, 0.0, xtol=1e-13)
    plus, d, n, p = parts(ef)
    free = trapezoid(G0 * expit((ef - e_band) / kT), e_band)
    return ef, donor_total - plus, d, n, free, const.e * MOBILITY * free


def constants_of_action(temperature):
    kT = KB * temperature
    n_c = G0 * (kT + 1 / (1 / TAIL_C - 1 / kT))
    k_d = N_SI * np.exp(-(U_P + U_D - E_P + E_MINUS) / kT)
    k_n = n_c * np.exp(-(U_P - E_P) / kT)
    return n_c, k_d, k_n


def donors_closed(n_p, k):
    return 2 * k * n_p / (k + np.sqrt(k * k + 4 * k * n_p))


# --- Cluster test: fourth bond to phosphorus at fixed tetrahedral angles ---
BOND = 1.40
corners = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
corners = corners * BOND / np.sqrt(3)


def uhf_energy(atoms, charge, spin):
    mol = gto.M(atom=atoms, basis="6-31+g*", charge=charge, spin=spin,
                verbose=0)
    mf = scf.UHF(mol)
    mf.max_cycle = 200
    energy = mf.kernel()
    assert mf.converged
    return energy * HARTREE_EV


ph4 = [("P", (0, 0, 0))] + [("H", tuple(c)) for c in corners]
ph3 = ph4[:4]
e_h = uhf_energy([("H", (0, 0, 0))], 0, 1)
bond_neutral = uhf_energy(ph3, 0, 0) + e_h - uhf_energy(ph4, 0, 1)
bond_cation = uhf_energy(ph3, 1, 1) + e_h - uhf_energy(ph4, 1, 0)
assert bond_neutral < 0 < bond_cation

# --- Closed form against full neutrality ---
kT = KB * T_FREEZE
n_c, k_d, k_n = constants_of_action(T_FREEZE)
k_sum = k_d + k_n
doping = np.array([1e18, 1e19, 1e20, 1e21])
table = []
for conc in doping:
    ef, donors, d, n, p = equilibrium(conc, T_FREEZE)
    x = donors_closed(conc, k_sum)
    assert abs(donors[0] / x - 1) < 0.03
    assert abs(d[2] / (x * k_d / k_sum) - 1) < 0.03
    # Boltzmann filling of the tail is the approximation being tested
    assert abs(n / (x * k_n / k_sum) - 1) < 0.05
    table.append((conc, donors[0], d[2], n))
table = np.array(table)
slope = np.log(table[3, 1] / table[1, 1]) / np.log(doping[3] / doping[1])
assert abs(slope - 0.5) < 0.02

# --- Same network with defect formation switched off ---
no_def = [equilibrium(c, T_FREEZE, cost_d=5.0) for c in doping]
slope_no_def = (np.log(no_def[3][1][0] / no_def[1][1][0])
                / np.log(doping[3] / doping[1]))
assert abs(slope_no_def - 0.5) < 0.02
donor_gain = table[2, 1] / no_def[2][1][0]
carrier_loss = no_def[2][3] / table[2, 3]
assert abs(donor_gain / np.sqrt(k_sum / k_n) - 1) < 0.05
assert abs(carrier_loss / np.sqrt(k_sum / k_n) - 1) < 0.05

# --- Exact canonical sum over neutral microstates in a finite volume ---
volume = 4e-16


def log_choose(sites, k):
    return gammaln(sites + 1) - gammaln(k + 1) - gammaln(sites - k + 1)


d_num = np.arange(0, 701)[:, None]
n_num = np.arange(0, 121)[None, :]
log_w = (log_choose(round(N_P * volume), d_num + n_num)
         + log_choose(round(N_SI * volume), d_num)
         + log_choose(round(n_c * volume), n_num)
         - ((d_num + n_num) * (U_P - E_P)
            + d_num * (U_D + E_MINUS)) / kT)
weights = np.exp(log_w - log_w.max())
# This sum leaves out neutral P4 and neutral D; only then does the total
# coordination change by (number of P4) - (number of D) = n
even = weights * (n_num % 2 == 0)


def averages(w):
    return (w * (d_num + n_num)).sum() / w.sum(), (w * n_num).sum() / w.sum()


x_can, n_can = averages(weights)
x_even, n_even = averages(even)
x_closed = donors_closed(N_P, k_sum)
for x_val, n_val in ((x_can, n_can), (x_even, n_even)):
    assert abs(x_val / (x_closed * volume) - 1) < 0.01
    assert abs(n_val / (x_closed * volume * k_n / k_sum) - 1) < 0.01

# --- Freeze the structure and cool to room temperature ---
ef_hot, donors, d_hot, n_hot, p_hot = equilibrium(N_P, T_FREEZE)
ef_u, _, d_u, n_u, p_u = equilibrium(0.0, T_FREEZE)
cold = frozen(donors.sum(), d_hot.sum(), T_ROOM)
cold_u = frozen(0.0, d_u.sum(), T_ROOM)
excess = donors.sum() - d_hot.sum()
assert abs((cold[3] + cold[1]) / excess - 1) < 0.01
assert abs(cold_u[0] - (E_MINUS + E_PLUS) / 2) < 0.01
gain = cold[5] / cold_u[5]
assert gain > 1e4

# --- Size of neglected effects ---
broad = []
for width in (0.05, 0.10):
    def integrand(s):
        return np.exp(-s * s / 2 - s * width / kT) / np.sqrt(2 * np.pi)
    centre = -width / kT
    factor = quad(integrand, centre - 10, centre + 10)[0]
    assert abs(factor / np.exp(width**2 / (2 * kT**2)) - 1) < 1e-6
    k_new = factor * k_d + k_n
    n_new = donors_closed(N_P, k_new) * k_n / k_new
    broad.append((width, factor, n_new))
ion_density = 2 * donors[0] * 1e6
debye = np.sqrt(EPS_R * const.epsilon_0 * kT / (const.e * ion_density))
ion_shift = const.e / (8 * np.pi * EPS_R * const.epsilon_0 * debye)
coulomb_factor = np.exp(2 * ion_shift / kT)
other_t = [(t, equilibrium(N_P, t)) for t in (400.0, 500.0)]
other_u = [(u, equilibrium(N_P, T_FREEZE, u)) for u in (0.60, 0.70)]
half_gap_rate = 2e-4
gap_shift = half_gap_rate * (T_FREEZE - T_ROOM)
gap_factor = np.exp(gap_shift / (KB * T_ROOM))

print(f"Cluster UHF/6-31+G*, unrelaxed tetrahedral angles, P-H length {BOND:.2f} angstrom")
print(f"Fourth P-H bond energy, PH4 : {bond_neutral:.2f} eV")
print(f"Fourth P-H bond energy, PH4+: {bond_cation:.2f} eV")
print(f"Gap {GAP} eV; E_P {E_P}, E_minus {E_MINUS}, E_plus {E_PLUS} eV")
print(f"U_P {U_P} eV, U_D {U_D} eV; tails {TAIL_C}, {TAIL_V} eV")
print(f"N_Si {N_SI:.1e} cm^-3, g0 {G0:.1e} cm^-3 eV^-1")
print(f"N_P {N_P:.1e} cm^-3 = {100*N_P/N_SI:.2f} % of N_Si")
print(f"T_freeze {T_FREEZE:.0f} K, kT {kT:.5f} eV; mobility {MOBILITY} cm2/Vs")
print(f"Pair cost U_P+U_D {U_P+U_D:.2f} eV, drop {E_P-E_MINUS:.2f} eV,"
      f" net {U_P+U_D-E_P+E_MINUS:.2f} eV")
print(f"N_c {n_c:.3e}, K_D {k_d:.3e}, K_n {k_n:.3e} cm^-3")
print(f"K {k_sum:.3e} cm^-3; K_D/K_n {k_d/k_n:.2f}; K_n/K {k_n/k_sum:.4f}")
print(f"Closed form: P4+ {x_closed:.3e}, D- {x_closed*k_d/k_sum:.3e},"
      f" n {x_closed*k_n/k_sum:.3e} cm^-3")
print("Full neutrality at T_freeze: N_P, P4+, D-, n (cm^-3), P4+/N_P")
for row in table:
    print("  " + "  ".join(f"{v:.3e}" for v in row)
          + f"  {row[1]/row[0]:.2e}")
print(f"Log slope of P4+: {slope:.3f}; without defects {slope_no_def:.3f}")
print(f"Without defects: P4+ {no_def[2][1][0]:.3e}, n {no_def[2][3]:.3e} cm^-3")
print(f"Defects raise P4+ by {donor_gain:.2f}, lower n by {carrier_loss:.2f};"
      f" sqrt(K/K_n) {np.sqrt(k_sum/k_n):.2f}")
print(f"Canonical cube side {volume**(1/3)*1e7:.1f} nm:"
      f" P4+ {x_can:.2f}, n {n_can:.3f} (counts)")
print(f"  even coordination: P4+ {x_even:.2f}, n {n_even:.3f};"
      f" closed {x_closed*volume:.2f}, {x_closed*volume*k_n/k_sum:.3f}")
print(f"E_C-E_F at T_freeze: doped {-ef_hot:.3f}, undoped {-ef_u:.3f} eV")
print(f"Neutral P4 {donors[1]:.3e}, neutral D {d_hot[1]:.3e} cm^-3 at T_freeze")
print(f"All D: undoped {d_u.sum():.3e}, doped {d_hot.sum():.3e} cm^-3")
print(f"Frozen excess P4-D: {excess:.3e} cm^-3")
print(f"300 K: tail+band n {cold[3]:.3e}, neutral P4 {cold[1]:.3e} cm^-3")
print(f"300 K: electrons above E_C {cold[4]:.3e} cm^-3")
print(f"300 K E_C-E_F: doped {-cold[0]:.3f}, undoped {-cold_u[0]:.3f} eV")
print(f"300 K conductivity: doped {cold[5]:.2e}, undoped {cold_u[5]:.2e} S/cm")
print(f"Conductivity gain {gain:.2e}")
for width, factor, n_new in broad:
    print(f"Level width {width:.2f} eV: K_D x {factor:.2f}, n {n_new:.2e} cm^-3,"
          f" peak lowered {width**2/kT:.3f} eV")
print(f"Coulomb: screening {debye*1e9:.2f} nm, shift {ion_shift:.4f} eV per ion,"
      f" K x {coulomb_factor:.2f}, P4+ x {np.sqrt(coulomb_factor):.2f}")
for t, r in other_t:
    print(f"Freeze-in {t:.0f} K: P4+ {r[1][0]:.2e}, D- {r[2][2]:.2e},"
          f" n {r[3]:.2e} cm^-3")
for u, r in other_u:
    print(f"U_D {u:.2f} eV: P4+ {r[1][0]:.2e}, D- {r[2][2]:.2e},"
          f" n {r[3]:.2e} cm^-3")
print(f"Gap change on cooling: assumed {half_gap_rate*1e3:.1f} meV/K at midgap,"
      f" {gap_shift:.3f} eV, undoped conductivity / {gap_factor:.2f}")
print("success")
```

Printed output:

```
Cluster UHF/6-31+G*, unrelaxed tetrahedral angles, P-H length 1.40 angstrom
Fourth P-H bond energy, PH4 : -1.21 eV
Fourth P-H bond energy, PH4+: 3.60 eV
Gap 1.75 eV; E_P -0.1, E_minus -0.55, E_plus -0.8 eV
U_P 0.45 eV, U_D 0.65 eV; tails 0.025, 0.045 eV
N_Si 5.0e+22 cm^-3, g0 2.0e+21 cm^-3 eV^-1
N_P 1.0e+20 cm^-3 = 0.20 % of N_Si
T_freeze 450 K, kT 0.03878 eV; mobility 10.0 cm2/Vs
Pair cost U_P+U_D 1.10 eV, drop 0.45 eV, net 0.65 eV
N_c 2.183e+20, K_D 2.626e+15, K_n 1.511e+14 cm^-3
K 2.777e+15 cm^-3; K_D/K_n 17.38; K_n/K 0.0544
Closed form: P4+ 5.256e+17, D- 4.970e+17, n 2.860e+16 cm^-3
Full neutrality at T_freeze: N_P, P4+, D-, n (cm^-3), P4+/N_P
  1.000e+18  5.132e+16  4.854e+16  2.787e+15  5.13e-02
  1.000e+19  1.652e+17  1.563e+17  8.955e+15  1.65e-02
  1.000e+20  5.255e+17  4.971e+17  2.837e+16  5.25e-03
  1.000e+21  1.664e+18  1.575e+18  8.926e+16  1.66e-03
Log slope of P4+: 0.502; without defects 0.498
Without defects: P4+ 1.217e+17, n 1.217e+17 cm^-3
Defects raise P4+ by 4.32, lower n by 4.29; sqrt(K/K_n) 4.29
Canonical cube side 73.7 nm: P4+ 209.99, n 11.425 (counts)
  even coordination: P4+ 209.99, n 11.425; closed 210.24, 11.440
E_C-E_F at T_freeze: doped 0.347, undoped 0.676 eV
Neutral P4 1.815e+15, neutral D 5.252e+15 cm^-3 at T_freeze
All D: undoped 5.461e+15, doped 5.023e+17 cm^-3
Frozen excess P4-D: 2.494e+16 cm^-3
300 K: tail+band n 2.262e+16, neutral P4 2.333e+15 cm^-3
300 K: electrons above E_C 2.401e+15 cm^-3
300 K E_C-E_F: doped 0.258, undoped 0.675 eV
300 K conductivity: doped 3.85e-03, undoped 3.79e-10 S/cm
Conductivity gain 1.01e+07
Level width 0.05 eV: K_D x 2.30, n 1.91e+16 cm^-3, peak lowered 0.064 eV
Level width 0.10 eV: K_D x 27.80, n 5.51e+15 cm^-3, peak lowered 0.258 eV
Coulomb: screening 4.88 nm, shift 0.0126 eV per ion, K x 1.92, P4+ x 1.38
Freeze-in 400 K: P4+ 1.87e+17, D- 1.72e+17, n 1.53e+16 cm^-3
Freeze-in 500 K: P4+ 1.20e+18, D- 1.15e+18, n 4.81e+16 cm^-3
U_D 0.60 eV: P4+ 9.79e+17, D- 9.64e+17, n 1.52e+16 cm^-3
U_D 0.70 eV: P4+ 2.95e+17, D- 2.44e+17, n 5.05e+16 cm^-3
Gap change on cooling: assumed 0.2 meV/K at midgap, 0.030 eV, undoped conductivity / 3.19
success
```
